# Uptake memory in block and error-feedback supercycles

## Statement

A supercycle contains $m$ cycles of type A and $n$ cycles of type B, with $N=m+n$ and $1\le n\le m$. In the block schedule all A cycles come first. In the error-feedback schedule the cumulative number of B cycles after cycle $k$ is the uniform ramp $kn/N$ rounded to the nearest integer. The cumulative B count departs from the ramp by up to $mn/N$ in the block schedule and by at most $1/2$ in the feedback schedule. Both schedules contain the same numbers of A and B cycles.

These are statements about counts. They become statements about composition under one assumption: **every B cycle deposits the same amount, whatever cycle came before it.**

Drop the assumption to first order in memory. Let a B cycle deposit $q$ metal atoms per area after another B cycle, and $q(1+\varepsilon)$ after an A cycle. Then:

| | Block | Error feedback |
|---|---|---|
| B metal per supercycle | $q(n+\varepsilon)$ | $qn(1+\varepsilon)$ |
| Departure from the mean ramp | peak $q\,m(n+\varepsilon)/N$ | at most $q(1+\varepsilon)/2$ |
| Correction to that departure | $q\,m\varepsilon/N$ | $q\,\varepsilon/2$ |

The peak in the block column holds for $-m/(N-1)\le\varepsilon\le m$. The equality of cycle ratios survives, but for $n>1$ and $\varepsilon\neq0$ the equality of compositions does not. The feedback film contains

$$
r=\frac{n(1+\varepsilon)}{n+\varepsilon}=1+\frac{n-1}{n}\,\varepsilon+O(\varepsilon^2)
$$

times as much B metal as the block film.

For a Zn-Sn oxide model with 9 zinc cycles (A) and 3 tin cycles (B), and an assumed $\varepsilon$ of −0.25, the feedback film contains 18.2 percent less tin per supercycle than the block film.

## Premises and conventions

- The supercycle repeats periodically, and the cycle before the first one of a period is the last one of the preceding period.
- Memory reaches back one cycle, and $\varepsilon>-1$, so that every B cycle deposits a positive amount.
- Every A cycle deposits $p$ atoms per area of its own metal, whatever precedes it, and removes no B metal.
- Position in the film is measured by the cycle number $k$, and departures are evaluated at the ends of cycles.
- Halves are rounded up, so the feedback count is $b(k)=\lfloor kn/N+1/2\rfloor$.

Let $S(k)$ be the B metal per area deposited in the first $k$ cycles, and $T=S(N)$ the amount per supercycle. The mean ramp is the straight line $kT/N$, and the departure is

$$
D(k)=S(k)-\frac{kT}{N}.
$$

Since $S(k+N)=S(k)+T$, the departure repeats with period $N$, and one supercycle suffices to find its peak.

## Where the assumption enters

Let $b(k)$ now denote the cumulative B count of either schedule. If each B cycle deposits $q$, then $S(k)=q\,b(k)$ and $T=qn$, so

$$
D(k)=q\left[b(k)-\frac{kn}{N}\right].
$$

This step turns a counting error into a composition error. It takes the common factor $q$ out of a sum over B cycles, which requires equal terms.

With memory the terms can differ. Each unbroken run of B cycles has one first member, which follows an A cycle and deposits $q(1+\varepsilon)$. The other members deposit $q$. A period with $t$ runs of B therefore gives

$$
T=q(n+t\varepsilon).
$$

The order of the cycles enters the total through $t$. The next two sections find $t$ and $D(k)$ for each schedule.

## Proof for the block schedule

There is one run, so $t=1$ and $T=q(n+\varepsilon)$. During the A cycles nothing is added to $S$, and

$$
D(k)=-\frac{k\,q(n+\varepsilon)}{N},\qquad 0\le k\le m.
$$

The magnitude grows up to $k=m$, where it is $q\,m(n+\varepsilon)/N$.

After $j$ B cycles, with $1\le j\le n$, the content is $S=q(j+\varepsilon)$. Hence

$$
\frac{D(m+j)}{q}=j+\varepsilon-\frac{(m+j)(n+\varepsilon)}{N}
=-\frac{(n-j)(m-\varepsilon)}{N}.
$$

For $\varepsilon\le m$ the largest magnitude in this part occurs at $j=1$. The value at $k=m$ is at least as large if

$$
m(n+\varepsilon)-(n-1)(m-\varepsilon)=m+\varepsilon(N-1)\ge 0,
$$

which is the condition $\varepsilon\ge -m/(N-1)$. Under these two conditions the peak is

$$
\max_k|D(k)|=q\left[\frac{mn}{N}+\frac{m\varepsilon}{N}\right].
$$

The first term is the counting result, and the second is the correction. Setting $\varepsilon=0$ proves the block bound of the opening statement.

## Proof for the feedback schedule

Because $n/N<1$, the rounded count rises by 0 or 1 at each cycle, so it defines a valid schedule. Because $b(k+N)=b(k)+n$, each supercycle contains $n$ B cycles and $m$ A cycles.

Over two successive cycles the ramp rises by $2n/N\le1$, since $n\le m$. A number that rises by at most 1 passes at most one rounding threshold, so $b(k+2)-b(k)\le1$. No two B cycles are adjacent, and this also holds across the boundary between supercycles. Thus $t=n$, every B cycle deposits $q(1+\varepsilon)$, and

$$
D(k)=q(1+\varepsilon)\left[b(k)-\frac{kn}{N}\right].
$$

Rounding keeps the magnitude of the bracket at or below $1/2$, which gives

$$
\max_k|D(k)|\le q\left[\frac12+\frac{\varepsilon}{2}\right].
$$

Here all B cycles are again equal, so the factorization that failed for the block schedule is restored with a different factor.

## What survives and what fails

Divide each departure by the B metal per supercycle of the same film:

$$
\frac{\max|D|}{T}=\frac{m}{N}\ \text{(block)},\qquad
\frac{\max|D|}{T}\le\frac{1}{2n}\ \text{(feedback)}.
$$

Neither expression contains $\varepsilon$. Relative to the film's own content, memory leaves the block peak and the feedback bound unchanged.

The composition does change. The ratio of B metal to A metal is

$$
R_{\text{block}}=\frac{q(n+\varepsilon)}{pm},\qquad
R_{\text{feedback}}=\frac{qn(1+\varepsilon)}{pm}.
$$

Relative to the memory-free value $qn/(pm)$, the block film shifts by $\varepsilon/n$ and the feedback film by $\varepsilon$. Spreading the B cycles multiplies the composition shift by $n$.

The shift also appears as a drift if the film is compared with the planned ramp $qkn/N$ instead of its own mean ramp. After $P$ supercycles the departure from the planned ramp is $Pq\,t\varepsilon$. It grows in proportion to $P$, so for $\varepsilon\ne0$ no fixed bound holds for an unlimited number of supercycles.

## Size in the Zn-Sn oxide model

With $m=9$ and $n=3$, the ramp rises by $1/4$ per cycle. The feedback schedule places the tin cycles at positions 2, 6 and 10:

$$
\text{A B A A A B A A A B A A}.
$$

The ramp value after cycle 2 is $1/2$ and the count is 1, so the feedback bound is attained. The assumed $\varepsilon$ of −0.25 means that a tin cycle deposits less after a zinc cycle than after a tin cycle. It lies within the range required for the block peak. All entries below are in units of $q$.

| Quantity | Without memory | With memory | Correction |
|---|---:|---:|---:|
| Tin per supercycle, block | 3 | 2.75 | −0.25 |
| Tin per supercycle, feedback | 3 | 2.25 | −0.750 |
| Peak departure, block | 2.25 | 2.062 | −0.1875 |
| Peak departure, feedback | 0.500 | 0.375 | −0.125 |

The feedback schedule keeps the smaller peak departure. Its tin-to-zinc ratio, however, lies 25 percent below the memory-free value, against 8.33 percent for the block schedule. Measured against the planned ramp, the feedback film is short by 0.750 $q$ after one supercycle, which already exceeds the counting bound of $q/2$.

The first-order formula for $r$ gives 0.833, and the full expression gives 0.818.

## Obtaining and compensating the memory parameter

For $n>1$, two films with the same cycle numbers, one grown in each order, determine $\varepsilon$ within this model. Their tin-to-zinc ratios have the quotient $r=R_{\text{feedback}}/R_{\text{block}}$, in which $p$, $q$ and $m$ cancel. Solving $r(n+\varepsilon)=n(1+\varepsilon)$ gives

$$
\varepsilon=\frac{n(r-1)}{n-r}.
$$

To restore the memory-free composition in a feedback film, choose new cycle numbers $m'$ and $n'$ with $n'\le m'$. The tin cycles remain isolated, so the composition is $qn'(1+\varepsilon)/(pm')$. Equating this to $qn/(pm)$ yields

$$
\frac{n'}{m'}=\frac{n}{m(1+\varepsilon)}.
$$

In the model this ratio is $4/9$: 9 zinc cycles and 4 tin cycles. The rounded ramp $4k/13$ places the tin cycles at positions 2, 5, 9 and 12. The four cycles together deposit $3q$ of tin, the memory-free amount.

Because 4 and 13 have no common factor, the numbers $4k$ take every remainder on division by 13. The largest distance of the ramp from an integer is therefore $6/13$, and the peak departure is $6q(1+\varepsilon)/13$, or 0.346 $q$. The changed cycle ratio corrects the composition, while rounding continues to limit the departure within each supercycle.